# First Transverse Focusing Peak for Point Contacts on a Free-Electron Metal: verification in Python

```python
# Transverse electron focusing between two point contacts on one surface.
# Result under test: the first peak of the collected signal lies at
#     B1 = 2 hbar kF / (e L)
# kF: Fermi wavevector, L: contact distance, e: elementary charge.
# Axes: x from injector to collector, y into the metal, z along the surface.
# The field is -B z, which bends electrons (charge -e) toward +x.
# r = hbar kF/(e B): orbit radius; b = B/B1: reduced field.
# Lengths in um, times in ps, wavevectors in 1/nm unless a name says otherwise.
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_B
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

kF = 13.6            # 1/nm
L = 50.0             # um
B1 = 2 * hbar * kF * 1e9 / (e * L * 1e-6)   # tesla


def land(k_start, field, masses=(1.0, 1.0, 1.0)):
    """Integrate the equations of motion until the electron hits y = 0."""
    speed_per_k = hbar * 1e9 / (m_e * np.array(masses)) * 1e-6
    turn = e * field / hbar * 1e-15

    def rhs(t, s):
        v = speed_per_k * s[3:]
        return [v[0], v[1], v[2], turn * v[1], -turn * v[0], 0.0]

    def surface(t, s):
        return s[1]
    surface.terminal = True
    surface.direction = -1
    sol = solve_ivp(rhs, (0, 1000), [0, 0, 0, *k_start], method="DOP853",
                    events=surface, rtol=1e-10, atol=1e-11, max_step=3.0)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0]


# Landing points, final wavevector and longest hop along x from trajectories
radius = L / 2
hops = []
for angle in np.radians([-70, -40, -15, 0, 15, 40, 70]):
    for uz in (-0.5, 0.0, 0.3):
        up = np.sqrt(1 - uz**2)
        u = np.array([up * np.sin(angle), up * np.cos(angle), uz])
        _, end = land(kF * u, B1)
        assert abs(end[0] - 2 * radius * u[1]) < 1e-5
        assert abs(end[2] - radius * uz * (np.pi - 2 * angle)) < 1e-5
        assert np.allclose(end[3:], kF * u * [1, -1, 1], atol=1e-6)
        hops.append((end[0], angle, uz))
longest = max(hops)
assert longest[1] == 0 and longest[2] == 0

# Focusing field found from trajectories alone
B_orbit = brentq(lambda f: land([0, kF, 0], f)[1][0] - L, 0.2, 0.6,
                 xtol=1e-10)
assert abs(B_orbit / B1 - 1) < 1e-6
assert 0.355 < B_orbit < 0.365
flight_time, _ = land([0, kF, 0], B1)
assert land([0, kF, 0], -B1)[1][0] < -0.99 * L   # reversed field misses

# With unequal masses the x hop still depends only on the wavevector change
for k_test in ([3.0, 9.0, 2.0], [-4.0, 6.0, 1.0]):
    _, end = land(k_test, B1, (0.5, 1.7, 1.1))
    hop_k = 2 * hbar * k_test[1] * 1e9 / (e * B1) * 1e6
    assert abs(end[0] - hop_k) < 1e-5


def h(b):
    """Single-hop landing density at the collector, times L squared."""
    d = np.arcsin(b)
    return np.sin(d)**2 * np.tan(d) / (d * (np.pi - d))


# Landing density by summing the cosine-law flux over emission directions
rng = np.random.default_rng(7)
n_ang, n_uz, uz_max, half = 8000, 400, 0.0105, 0.01
density_sum = {}
for b in (0.4, 0.8, 0.95):
    ang = -np.pi / 2 + np.pi * (np.arange(n_ang)[:, None]
                                + rng.random((n_ang, n_uz))) / n_ang
    uz = -uz_max + 2 * uz_max * (np.arange(n_uz)[None, :]
                                 + rng.random((n_ang, n_uz))) / n_uz
    uy = np.sqrt(1 - uz**2) * np.cos(ang)
    X = uy / b                                   # in units of L
    Z = uz * (np.pi - 2 * ang) / (2 * b)
    hit = (abs(X - 1) < half) & (abs(Z) < half)
    cell = np.pi / n_ang * 2 * uz_max / n_uz
    density_sum[b] = np.sum(uy[hit]) / np.pi * cell / (2 * half)**2
    # tolerance covers the finite patch and the sampling noise
    assert abs(density_sum[b] / h(b) - 1) < 0.02

# Inverse-square-root growth at the peak
growth = h(1 - 1e-8) / h(1 - 4e-8)
assert abs(growth - 2) < 1e-3

specular = 0.5


def signal(b):
    """Sum over hops; a path with n hops exists only for b < n."""
    return sum(specular**(n - 1) * h(b / n) for n in range(1, 61) if b < n)


scan = np.array([signal(b) for b in np.linspace(0.01, 0.9999, 1500)])
assert np.all(np.diff(scan) > 0)                 # no earlier peak
assert signal(1.0001) < 0.1 * signal(0.9999)     # sharp drop above B1


def peak_excess(width):
    """Orbit diameter minus L at the maximum, for square contacts."""
    def minus_signal(excess):
        diameter = L + excess
        lo = np.arccos(min(1.0, (L + width) / diameter))
        hi = np.arccos((L - width) / diameter)
        th = lo + (hi - lo) * (np.arange(4000) + 0.5) / 4000
        x = diameter * np.cos(th)
        weight = (1 - abs(x - L) / width) / width
        f = weight * h(np.cos(th)) / x**2 * diameter * np.sin(th)
        return -np.sum(f) * (hi - lo) / 4000 * L**2
    res = minimize_scalar(minus_signal, bounds=(0.01 * width, 0.99 * width),
                          method="bounded", options={"xatol": 1e-5 * width})
    return res.x


width = 1.0
excess = peak_excess(width)
# the one-third law is the leading order in width/L
assert abs(peak_excess(0.1) / (0.1 / 3) - 1) < 0.03
assert abs(excess / (width / 3) - 1) < 0.15
B_smoothed = B1 * L / (L + excess)

# Size of the neglected effects, with rough values for pure copper
rho_room, rrr, T, sound = 17e-9, 4000.0, 4.0, 4000.0
n_el = (kF * 1e9)**3 / (3 * np.pi**2)
mfp_room = hbar * kF * 1e9 / (n_el * e**2 * rho_room) * 1e6
mfp_cold = mfp_room * rrr
v_F = hbar * kF * 1e9 / m_e
path = v_F * flight_time * 1e-6
assert abs(path - np.pi * L / 2) < 1e-4
survive = np.exp(-path / mfp_cold)
log_survive_room = -path / mfp_room / np.log(10)
E_F = (hbar * kF * 1e9)**2 / (2 * m_e) / e
kT = k_B * T / e
landau = hbar * B1 / m_e
phonon_angle = k_B * T / (hbar * sound * kF * 1e9)

# fcc crystal, one electron per atom, cube edge = 1
A = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
G = 2 * np.pi * np.linalg.inv(A).T
face = np.linalg.norm(G[0]) / 2
k_sphere = (3 * np.pi**2 / abs(np.linalg.det(A)))**(1 / 3)
neck_ratio = face / k_sphere
assert neck_ratio > 1                            # sphere misses the face

print(f"Fermi wavevector: {kF:.1f} 1/nm")
print(f"Contact distance: {L:.0f} um")
print(f"First focusing field, formula: {B1:.4f} T")
print(f"First focusing field, trajectories: {B_orbit:.4f} T")
print(f"Second focusing field: {2 * B1:.4f} T")
print(f"Orbit radius at first peak: {radius:.1f} um")
print(f"Path length at first peak: {path:.1f} um")
print(f"Fermi speed (free mass): {v_F / 1e6:.3f} um/ps")
print(f"Flight time: {flight_time:.1f} ps")
for b, d in density_sum.items():
    print(f"Density x L^2 at B/B1={b}: sum {d:.4f}, formula {h(b):.4f}")
print(f"Specular fraction (chosen): {specular}")
for b in (0.5, 0.9, 0.99, 0.9999, 1.0001, 1.01):
    print(f"Signal x L^2 at B/B1={b}: {signal(b):.4f}")
print(f"Contact width (chosen): {width:.1f} um")
print(f"Orbit diameter minus L at smoothed peak: {excess:.3f} um")
print(f"Leading-order value width/3: {width / 3:.3f} um")
print(f"Smoothed peak field: {B_smoothed:.4f} T")
print(f"Shift from contact width: {1e3 * (B_smoothed - B1):.2f} mT")
print(f"Electron density: {n_el * 1e-27:.1f} 1/nm^3")
print(f"Room resistivity (rough input): {rho_room * 1e9:.0f} nOhm m")
print(f"Mean free path, room temperature: {mfp_room * 1e3:.0f} nm")
print(f"log10 of unscattered fraction, room: {log_survive_room:.0f}")
print(f"Residual resistance ratio (rough input): {rrr:.0f}")
print(f"Mean free path, cold: {mfp_cold:.0f} um")
print(f"Unscattered fraction, cold: {survive:.2f}")
print(f"Resistance ratio for path = free path: {path / mfp_room:.0f}")
print(f"Temperature: {T:.0f} K")
print(f"Sound speed (rough input): {sound / 1e3:.0f} km/s")
print(f"Deflection by a phonon of energy kT: {phonon_angle * 1e3:.1f} mrad")
print(f"Deflection times L: {phonon_angle * L:.2f} um")
print(f"Fermi energy: {E_F:.2f} eV")
print(f"Thermal energy: {kT * 1e3:.3f} meV")
print(f"Relative thermal spread of k, kT/(2 EF): {kT / (2 * E_F):.1e}")
print(f"Landau level spacing: {landau * 1e3:.4f} meV")
print(f"Fermi energy / Landau spacing: {E_F / landau:.2e}")
print(f"Zone-face distance / sphere radius, fcc: {neck_ratio:.3f}")
print(f"Sphere-to-zone-face gap as a field: {(neck_ratio - 1) * B1:.3f} T")
print("OK")
```

Running it gives:

```
Fermi wavevector: 13.6 1/nm
Contact distance: 50 um
First focusing field, formula: 0.3581 T
First focusing field, trajectories: 0.3581 T
Second focusing field: 0.7161 T
Orbit radius at first peak: 25.0 um
Path length at first peak: 78.5 um
Fermi speed (free mass): 1.574 um/ps
Flight time: 49.9 ps
Density x L^2 at B/B1=0.4: sum 0.0622, formula 0.0622
Density x L^2 at B/B1=0.8: sum 0.4155, formula 0.4156
Density x L^2 at B/B1=0.95: sum 1.1657, formula 1.1603
Specular fraction (chosen): 0.5
Signal x L^2 at B/B1=0.5: 0.1197
Signal x L^2 at B/B1=0.9: 0.7910
Signal x L^2 at B/B1=0.99: 2.8759
Signal x L^2 at B/B1=0.9999: 28.7194
Signal x L^2 at B/B1=1.0001: 0.0671
Signal x L^2 at B/B1=1.01: 0.0687
Contact width (chosen): 1.0 um
Orbit diameter minus L at smoothed peak: 0.316 um
Leading-order value width/3: 0.333 um
Smoothed peak field: 0.3558 T
Shift from contact width: -2.25 mT
Electron density: 85.0 1/nm^3
Room resistivity (rough input): 17 nOhm m
Mean free path, room temperature: 39 nm
log10 of unscattered fraction, room: -882
Residual resistance ratio (rough input): 4000
Mean free path, cold: 155 um
Unscattered fraction, cold: 0.60
Resistance ratio for path = free path: 2030
Temperature: 4 K
Sound speed (rough input): 4 km/s
Deflection by a phonon of energy kT: 9.6 mrad
Deflection times L: 0.48 um
Fermi energy: 7.05 eV
Thermal energy: 0.345 meV
Relative thermal spread of k, kT/(2 EF): 2.4e-05
Landau level spacing: 0.0415 meV
Fermi energy / Landau spacing: 1.70e+05
Zone-face distance / sphere radius, fcc: 1.108
Sphere-to-zone-face gap as a field: 0.039 T
OK
```
